# Clearing the gap of a dimerised chain with an attached atom: verification in Python

```python
# RESULT UNDER TEST
# A half-infinite chain with equal site energies (zero) and couplings
# t1, t2, t1, ... from its end (0 < t1 < t2) has the gap |E| < D = t2 - t1.
# An atom of level e, coupled by V to the end site, leaves no state in the gap
# when V^2 >= t2*(D + |e|); for e = 0 this is V^2 >= t2*(t2 - t1).
# SYMBOLS
# L = amplitude ratio between neighbouring cells, g = end-site Green function,
# w = coupling between two sp3 hybrids of one atom, S = orbital overlap.
# Energies are in eV and lengths in nm.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.constants import k as k_boltzmann, e as e_charge


def chain(V, t1, t2, cells, atom_level=0.0, b_level=0.0):
    """Diagonal and off-diagonal; index 0 is the atom, odd = A, even = B.
    The far end stops on a strong bond, so it has no end state."""
    diagonal = np.zeros(2 * cells + 2)
    diagonal[2::2] = b_level
    diagonal[0] = atom_level
    coupling = np.empty(2 * cells + 1)
    coupling[0] = V
    coupling[1::2] = t1
    coupling[2::2] = t2
    return diagonal, coupling


def levels(matrix, low, high):
    return eigh_tridiagonal(*matrix, eigvals_only=True, select='v',
                            select_range=(low, high))


def ratio_formula(V, t1, t2):
    return t1 * t2 / (V**2 - t2**2)


def energy_formula(V, t1, t2):
    return np.sqrt(V**2 * (t2**2 - t1**2 - V**2) / (t2**2 - V**2))


cells = 2000

# Threshold found by bisection on the number of gap levels of the matrix.
# A chain of finite length shifts the critical V^2 by about t1*t2/cells.
numeric_threshold = {}
for t1, t2 in [(2.45, 3.0), (1.0, 2.0), (0.3, 1.0)]:
    D = t2 - t1
    low, high = 0.1 * t2 * D, 3.0 * t2 * D
    for _ in range(22):
        middle = 0.5 * (low + high)
        if len(levels(chain(np.sqrt(middle), t1, t2, cells), 0.0, D)) > 0:
            low = middle
        else:
            high = middle
    numeric_threshold[(t1, t2)] = 0.5 * (low + high)
    assert abs(low - t2 * D) < 2 * t1 * t2 / cells
    # Second threshold: levels split off above the upper band.
    top = t1 + t2
    for factor, expected in [(0.98, 0), (1.02, 1)]:
        V = np.sqrt(factor * t2 * top)
        assert len(levels(chain(V, t1, t2, cells), top, 5 * top)) == expected

# Rough model values for a silicon dangling bond passivated by hydrogen.
t1, t2, V_hydrogen, cell_length = 2.45, 3.0, 4.0, 0.24
D, top = t2 - t1, t1 + t2
V_critical = np.sqrt(t2 * D)

# Bare end: zero-energy state with amplitude ratio -t1/t2.
diagonal, coupling = chain(1.0, t1, t2, cells)
bare_energy, bare_state = eigh_tridiagonal(
    diagonal[1:], coupling[1:], select='v', select_range=(-0.1, 0.1))
assert len(bare_energy) == 1 and abs(bare_energy[0]) < 1e-9
bare_ratio = bare_state[2, 0] / bare_state[0, 0]
assert abs(bare_ratio + t1 / t2) < 1e-6

# Gap levels and decay below threshold, matrix against closed forms.
table = []
for V in (0.5, 1.0, 1.2):
    energy, state = eigh_tridiagonal(*chain(V, t1, t2, cells), select='v',
                                     select_range=(0.0, D))
    assert len(energy) == 1
    ratio = state[3, 0] / state[1, 0]
    assert abs(energy[0] - energy_formula(V, t1, t2)) < 1e-7
    assert abs(ratio - ratio_formula(V, t1, t2)) < 1e-5
    table.append((V, energy[0], ratio, -cell_length / np.log(abs(ratio))))

# Just above threshold the squared formula still gives a gap energy: a false
# root.
V_false = 1.5
false_energy = energy_formula(V_false, t1, t2)
false_ratio = ratio_formula(V_false, t1, t2)
false_count = len(levels(chain(V_false, t1, t2, cells), -D, D))
assert 0 < false_energy < D and abs(false_ratio) > 1 and false_count == 0

# V = t2 continues the chain: clean gap and nothing outside the bands.
for V in (t2, V_hydrogen):
    assert len(levels(chain(V, t1, t2, cells), -D, D)) == 0
    assert len(levels(chain(V, t1, t2, cells), top, 5 * top)) == 0
hydrogen_gap_count = len(levels(chain(V_hydrogen, t1, t2, cells), -D, D))


# End-site Green function by recursion from the far end.
def end_green(E):
    g = 1 / E
    for _ in range(cells):
        g = 1 / (E - t1**2 / (E - t2**2 * g))
    return g


edge_green = end_green(D)
assert abs(edge_green * t2 - 1) < 2 * t1 / (D * cells)
assert abs(end_green(-D) * t2 + 1) < 2 * t1 / (D * cells)
for side in (1, -1):
    grid = np.sort(side * np.linspace(0.05 * D, 0.99 * D, 25))
    assert np.all(np.diff([end_green(E) for E in grid]) < 0)

# Atomic level offset: gap empty just above the formula, occupied just below.
for offset in (0.3, -0.3, -2.0, 2.0):
    for factor in (0.98, 1.02):
        V = np.sqrt(factor * t2 * (D + abs(offset)))
        count = len(levels(chain(V, t1, t2, cells, offset), -D, D))
        assert (count == 0) == (factor > 1)
offset = -2.0
V_critical_offset = np.sqrt(t2 * (D + abs(offset)))
tolerated_offset = V_hydrogen**2 / t2 - D

# Share of the atom's spectrum close to the gap.
near_width = 0.5
near_weight = {}
for V in (1.4, V_hydrogen):
    energy, state = eigh_tridiagonal(*chain(V, t1, t2, 400))
    near_weight[V] = np.sum(state[0, np.abs(energy) < D + near_width]**2)
assert near_weight[V_hydrogen] < near_weight[1.4]

# Overlap S between atom and end site: generalised eigenvalue problem.
S = 0.4
V_critical_overlap = V_critical + S * D
for factor in (0.95, 1.05):
    diagonal, coupling = chain(-factor * V_critical_overlap, t1, t2, 150)
    H = np.diag(diagonal) + np.diag(coupling, 1) + np.diag(coupling, -1)
    metric = np.eye(len(H))
    metric[0, 1] = metric[1, 0] = S
    energy = eigh(H, metric, eigvals_only=True)
    assert np.any(np.abs(energy) < D) == (factor < 1)

# Three back bonds: tree of sp3 atoms, one dangling hybrid at the root.
w = t1 / np.sqrt(3)
shells = 4
links = []


def add_atom(first):
    for i in range(4):
        for j in range(i):
            links.append((first + i, first + j, -w))
    return [first + 1, first + 2, first + 3]


outward = add_atom(0)
size = 4
for _ in range(shells):
    following = []
    for hybrid in outward:
        links.append((hybrid, size, t2))
        following += add_atom(size)
        size += 4
    outward = following
for hybrid in outward:
    links.append((hybrid, size, t2))
    size += 1
tree = np.zeros((size, size))
for i, j, value in links:
    tree[i, j] = tree[j, i] = value

# Seen from the root, the tree equals a chain with site energies 0 and -2w.
E_probe = -0.7
unit = np.zeros(size)
unit[0] = 1
tree_green = np.linalg.solve(E_probe * np.eye(size) - tree, unit)[0]
diagonal, coupling = chain(1.0, t1, t2, shells + 1, b_level=-2 * w)
reduced = (np.diag(diagonal[1:]) + np.diag(coupling[1:], 1)
           + np.diag(coupling[1:], -1))
reduced_green = np.linalg.inv(E_probe * np.eye(len(reduced)) - reduced)[0, 0]
assert abs(tree_green - reduced_green) < 1e-9

# Valence top: a flat level of localised p-like states, above the continuous
# band. A finite tree splits it by branch length; the topmost part stays close.
tree_levels = np.linalg.eigvalsh(tree)
tree_valence_top = tree_levels[tree_levels < -0.5].max()
valence_top = w - t2
assert abs(tree_valence_top - valence_top) < 0.03
conduction_bottom = -w + np.sqrt(w**2 + D**2)
V_critical_tree = np.sqrt(t2 * (t2 - w))
for factor in (0.98, 1.02):
    matrix = chain(np.sqrt(factor) * V_critical_tree, t1, t2, 400,
                   b_level=-2 * w)
    count = len(levels(matrix, valence_top, conduction_bottom))
    assert count == (1 if factor < 1 else 0)

# Field, temperature and electron repulsion, from rough operating values.
field_MV_cm, bond_nm, temperature, repulsion = 5.0, 0.15, 400.0, 3.0
field_shift = field_MV_cm * 1e8 * bond_nm * 1e-9
thermal = k_boltzmann * temperature / e_charge
V_critical_field = np.sqrt(t2 * (D + field_shift))
for V in (V_critical_offset, V_critical_overlap, V_critical_tree,
          V_critical_field):
    assert V < V_hydrogen

print(f"weak coupling t1 = {t1:.2f} eV")
print(f"strong coupling t2 = {t2:.2f} eV")
print(f"hydrogen coupling V = {V_hydrogen:.2f} eV")
print(f"cell length = {cell_length:.2f} nm")
print(f"half gap D = {D:.3f} eV, full gap = {2 * D:.3f} eV")
print(f"outer band edge t1+t2 = {top:.3f} eV")
print(f"critical V^2, formula = {t2 * D:.4f} eV^2")
print(f"critical V^2, matrix = {numeric_threshold[(t1, t2)]:.4f} eV^2")
print(f"cells in the matrix = {cells}")
print(f"critical V = {V_critical:.3f} eV")
print(f"hydrogen V^2 = {V_hydrogen**2:.2f} eV^2")
print(f"V^2 over critical V^2 = {V_hydrogen**2 / (t2 * D):.2f}")
print(f"V^2 for levels outside the bands = {t2 * top:.2f} eV^2")
print(f"bare end: ratio L = {bare_ratio:.4f}")
print(f"bare end: decay = {-cell_length / np.log(abs(bare_ratio)):.2f} nm")
for V, energy, ratio, decay in table:
    print(f"V = {V:.2f} eV: level +/-{energy:.4f} eV, L = {ratio:.4f}, "
          f"decay {decay:.2f} nm")
print(f"false root at V = {V_false:.2f} eV: E = {false_energy:.4f} eV, "
      f"L = {false_ratio:.4f}")
print(f"gap levels of the matrix at that V = {false_count}")
print(f"gap levels with hydrogen = {hydrogen_gap_count}")
print(f"hydrogen: ratio L = {ratio_formula(V_hydrogen, t1, t2):.4f}")
print(f"end Green function at E = D: {edge_green:.4f} 1/eV")
print(f"1/t2 = {1 / t2:.4f} 1/eV")
for V, weight in near_weight.items():
    print(f"atom weight within {near_width:.1f} eV of gap edges, "
          f"V = {V:.1f} eV: {weight:.4f}")
print(f"rough hydrogen level offset = {offset:.1f} eV")
print(f"critical V with this offset = {V_critical_offset:.3f} eV")
print(f"largest offset tolerated at hydrogen V = {tolerated_offset:.2f} eV")
print(f"assumed overlap S = {S:.2f}")
print(f"critical V with overlap = {V_critical_overlap:.3f} eV")
print(f"oxide field = {field_MV_cm:.1f} MV/cm, bond = {bond_nm:.2f} nm")
print(f"level shift by the field = {field_shift:.3f} eV")
print(f"critical V, field on the bond only = {V_critical_field:.3f} eV")
print(f"thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print(f"rough net repulsion U = {repulsion:.1f} eV")
print(f"U/(2V) with hydrogen = {repulsion / (2 * V_hydrogen):.2f}")
print(f"U/(2V) at critical V = {repulsion / (2 * V_critical):.2f}")
print(f"sp3 tree: w = {w:.3f} eV, hybrids in finite tree = {size}")
print(f"sp3 tree: valence top, formula = {valence_top:.3f} eV")
print(f"sp3 tree: valence top, finite tree = {tree_valence_top:.3f} eV")
print(f"sp3 tree: conduction bottom = {conduction_bottom:.3f} eV")
print(f"sp3 tree: gap = {conduction_bottom - valence_top:.3f} eV")
print(f"sp3 tree: critical V = {V_critical_tree:.3f} eV")
print("all assertions hold")
```

It prints:

```
weak coupling t1 = 2.45 eV
strong coupling t2 = 3.00 eV
hydrogen coupling V = 4.00 eV
cell length = 0.24 nm
half gap D = 0.550 eV, full gap = 1.100 eV
outer band edge t1+t2 = 5.450 eV
critical V^2, formula = 1.6500 eV^2
critical V^2, matrix = 1.6463 eV^2
cells in the matrix = 2000
critical V = 1.285 eV
hydrogen V^2 = 16.00 eV^2
V^2 over critical V^2 = 9.70
V^2 for levels outside the bands = 16.35 eV^2
bare end: ratio L = -0.8167
bare end: decay = 1.19 nm
V = 0.50 eV: level +/-0.2802 eV, L = -0.8400, decay 1.38 nm
V = 1.00 eV: level +/-0.4997 eV, L = -0.9188, decay 2.83 nm
V = 1.20 eV: level +/-0.5447 eV, L = -0.9722, decay 8.52 nm
false root at V = 1.50 eV: E = 0.4992 eV, L = -1.0889
gap levels of the matrix at that V = 0
gap levels with hydrogen = 0
hydrogen: ratio L = 1.0500
end Green function at E = D: 0.3341 1/eV
1/t2 = 0.3333 1/eV
atom weight within 0.5 eV of gap edges, V = 1.4 eV: 0.6537
atom weight within 0.5 eV of gap edges, V = 4.0 eV: 0.0448
rough hydrogen level offset = -2.0 eV
critical V with this offset = 2.766 eV
largest offset tolerated at hydrogen V = 4.78 eV
assumed overlap S = 0.40
critical V with overlap = 1.505 eV
oxide field = 5.0 MV/cm, bond = 0.15 nm
level shift by the field = 0.075 eV
critical V, field on the bond only = 1.369 eV
thermal energy at 400 K = 0.0345 eV
rough net repulsion U = 3.0 eV
U/(2V) with hydrogen = 0.38
U/(2V) at critical V = 1.17
sp3 tree: w = 1.415 eV, hybrids in finite tree = 727
sp3 tree: valence top, formula = -1.585 eV
sp3 tree: valence top, finite tree = -1.593 eV
sp3 tree: conduction bottom = 0.103 eV
sp3 tree: gap = 1.689 eV
sp3 tree: critical V = 2.181 eV
all assertions hold
```
